# How oxygen pressure changes the neutral vacancy formation energy in hafnia

**Question**

I am trying to understand how the annealing atmosphere affects oxygen vacancies in HfO₂. For a neutral vacancy I start from

$$E_f=E_{\text{defect}}-E_{\text{perfect}}+\mu_{\mathrm O}.$$

An exercise says that if the oxygen pressure is lowered by ten orders of magnitude at 1000 K, $E_f$ falls by about 0.99 eV. I have to show this with the ideal-gas chemical potential.

I am stuck in three places. First, I tried $kT\ln(10^{10})$ and got 1.98 eV, twice the stated value. Second, I don't trust my sign: why should an oxygen atom leave the crystal more cheaply when there is less oxygen outside? Third, 0.99 eV is more than eleven times $kT$ at this temperature. Does the film then fill up with vacancies, and is the answer the same if the vacancies are charged?

**Answer**

Your 1.98 eV is the change for a whole O₂ molecule. A vacancy releases one atom, which is half a molecule. The sign and the rest follow from tracing where that atom goes.

**The exchange reaction**

Making a neutral vacancy in contact with oxygen gas is the reaction

$$\mathrm{O_{lattice}}\;\longrightarrow\;\text{vacancy}+\tfrac12\mathrm{O_2}.$$

The gas gains half a molecule, so its free energy rises by

$$\mu_{\mathrm O}=\tfrac12\,\mu_{\mathrm{O_2}}.$$

This is why $\mu_{\mathrm O}$ enters $E_f$ with a plus sign: the atom is added to the gas, and $\mu_{\mathrm O}$ is the price of adding it there.

A chemical potential needs an energy zero. I take an O₂ molecule at rest, in its lowest electronic and vibrational level, with zero rotational energy. Let $E_{\rm rem}$ be the energy needed to take an O atom out of the crystal and place it in O₂ at that energy zero. Then

$$E_f=E_{\rm rem}+\mu_{\mathrm O}(T,p).$$

Here $p$ is the partial pressure of O₂, not the total pressure of a gas mixture. I assume that gas and crystal are in equilibrium, that the oxide stays stable, and that $E_{\rm rem}$ does not depend on $p$.

**The chemical potential from the molecular levels**

Put one molecule of mass $m$ in a cubic box of side $L$. Along one edge its energies are $h^2n^2/(8mL^2)$, with $n=1,2,\ldots$. When the levels are closely spaced compared with $kT$, the sum of Boltzmann factors becomes a Gaussian integral:

$$\sum_{n=1}^{\infty}e^{-h^2n^2/(8mL^2kT)}\simeq\int_0^\infty e^{-h^2n^2/(8mL^2kT)}\,dn
=\frac12\sqrt{\frac{8\pi mL^2kT}{h^2}}=\frac{L}{\lambda},$$

$$\lambda=\frac{h}{\sqrt{2\pi mkT}}.$$

The three directions together give $V/\lambda^3$, where $V=L^3$. Rotation, vibration and electron spin multiply this by an internal sum $q(T)$, which does not depend on the volume.

For $N$ identical molecules in a dilute gas, the partition function is $(Vq/\lambda^3)^N/N!$. The free energy is therefore

$$F(N)=-kT\left[N\ln\frac{Vq}{\lambda^3}-\ln N!\right].$$

The chemical potential is the cost of one more molecule at fixed $V$ and $T$. Since $\ln (N+1)!-\ln N!=\ln(N+1)$,

$$\mu_{\mathrm{O_2}}=F(N+1)-F(N)=-kT\left[\ln\frac{Vq}{\lambda^3}-\ln(N+1)\right]
\simeq kT\ln\frac{N\lambda^3}{Vq}.$$

The last step replaces $N+1$ by $N$, which is harmless for a large gas. The pressure comes from the same free energy. The only volume dependence in $F$ is $-NkT\ln V$, so

$$p=-\left(\frac{\partial F}{\partial V}\right)_{N,T}=\frac{NkT}{V}.$$

Substituting $N/V=p/(kT)$ gives

$$\mu_{\mathrm{O_2}}=kT\ln\frac{p\lambda^3}{kT\,q},\qquad
\mu_{\mathrm O}=\frac{kT}{2}\ln\frac{p\lambda^3}{kT\,q}.$$

This settles the sign. At lower pressure each molecule has more volume available, so adding a molecule brings a larger gain in entropy. Its chemical potential is lower, and the crystal can give up oxygen at a lower cost in free energy. A dilute gas does not pull on the atom more strongly. It offers the released atom more states.

**The change over ten decades**

Let the pressure go from $p_1$ to $p_2$ at the same temperature. The removal energy cancels first:

$$\Delta E_f=\left[E_{\rm rem}+\mu_{\mathrm O}(T,p_2)\right]-\left[E_{\rm rem}+\mu_{\mathrm O}(T,p_1)\right]
=\mu_{\mathrm O}(T,p_2)-\mu_{\mathrm O}(T,p_1).$$

The factors $\lambda^3$, $q$ and $kT$ inside the logarithms are also the same at both pressures, so

$$\Delta E_f=\frac{kT}{2}\left[\ln\frac{p_2\lambda^3}{kTq}-\ln\frac{p_1\lambda^3}{kTq}\right]
=\frac{kT}{2}\ln\frac{p_2}{p_1}.$$

At 1000 K, $kT=0.086173$ eV. For $p_2/p_1=10^{-10}$ the logarithm is $-23.02585$, and

$$\Delta E_f=\frac{0.086173\ \text{eV}}{2}\times(-23.02585)=-0.992\ \text{eV},$$

or $-95.7$ kJ/mol of vacancies. Each decade contributes $-0.0992$ eV. No property of hafnia has entered this difference. A vibrational free energy of the defect would alter $E_f$ itself, but it would cancel here too if it did not depend on pressure.

The temperature must be the same in both states. If it changes as well, $\lambda$, $q$ and the prefactor $kT$ all change, and the short formula for $\Delta E_f$ no longer applies.

**Putting absolute numbers on hafnia**

Take an anneal at 1000 K, first in 760 Torr of O₂ and then at an O₂ partial pressure of $7.6\times10^{-8}$ Torr. The absolute $\mu_{\mathrm O}$ requires $\lambda$ and $q$. For O₂ at 1000 K, $\lambda=0.00976$ nm.

For $q$ I use a rough bond length of 0.12 nm and a rough vibrational quantum of 0.19 eV. The electronic ground state has three spin states, whose small splitting I neglect. Its spatial part changes sign when the two nuclei are exchanged. The nuclei of the common isotope ¹⁶O have no spin and are bosons, so the rotational part must change sign as well, which leaves the odd rotational quantum numbers. Summing those levels numerically, and multiplying by the vibrational sum and by three, gives $q\simeq801$. Measured spectroscopic constants give about 816 instead, which changes $\mu_{\mathrm O}$ by less than 0.001 eV.

At 760 Torr, $p\lambda^3/(kT)=6.82\times10^{-9}$. Hence

$$\mu_{\mathrm O}=\frac{0.086173\ \text{eV}}{2}\ln\frac{6.82\times10^{-9}}{801}
\simeq-1.10\ \text{eV}.$$

At the lower pressure it is $-1.10-0.99=-2.09$ eV.

A rough removal energy for a neutral vacancy in hafnia is $E_{\rm rem}=6.5$ eV. The two formation energies are then

$$E_f(760\ \text{Torr})\simeq6.5-1.10=5.4\ \text{eV},$$

$$E_f(7.6\times10^{-8}\ \text{Torr})\simeq6.5-2.09=4.4\ \text{eV}.$$

The difference is known much better than either energy, because the rough removal energy cancels from it.

**Does the film fill up with vacancies?**

Suppose $v$ independent vacancies are spread over $M$ oxygen sites. The number of arrangements is $W(v)=M!/[v!(M-v)!]$, and the free energy relative to the perfect crystal is $vE_f-kT\ln W(v)$. At its minimum, one more vacancy changes it by practically nothing:

$$0\simeq E_f-kT\ln\frac{W(v+1)}{W(v)}=E_f-kT\ln\frac{M-v}{v+1}.$$

For large $v$ we may replace $v+1$ by $v$. With the vacant fraction $c=v/M$,

$$\frac{c}{1-c}=e^{-E_f/kT}.$$

The odds of a site being vacant therefore change by

$$e^{-\Delta E_f/kT}=\left(\frac{p_2}{p_1}\right)^{-1/2}=10^5.$$

That is a large relative increase, but the starting value matters. With a rough density of $6\times10^{22}$ oxygen sites per cm³, and $c\ll1$, the neutral-vacancy density is $6\times10^{22}e^{-E_f/kT}$ cm⁻³. It rises from about $4\times10^{-5}$ to about 4 cm⁻³. The first value is an average: it means roughly one neutral vacancy in $3\times10^4$ cm³ of crystal.

So the film does not fill up with neutral vacancies in this model. The densities are estimates of order of magnitude at best, since an error of 0.1 eV in $E_{\rm rem}$ multiplies or divides them by $e^{0.1/0.086}\simeq3$. Even an error of 1 eV, a factor of about $10^5$, would leave the density tiny compared with the number of sites.

**What changes if the vacancies are charged?**

A doubly positive vacancy has given two electrons to the crystal. Its formation energy also depends on the Fermi level $E_F$:

$$E_f^{2+}=E_f+2(E_F-\varepsilon).$$

Here $\varepsilon$ is the Fermi level at which the neutral and 2+ states have equal formation energies. If something else holds $E_F$ fixed, the pressure changes $E_f^{2+}$ by the same $-0.99$ eV. Ionized donors do this only when free electrons balance their charge. If negative oxygen defects such as the O²⁻ interstitials discussed below balance it instead, $E_F$ is not fixed: it rises by about 0.50 eV and $E_f^{2+}$ hardly changes. Acceptors act differently. When the charged vacancies themselves balance the acceptor charge, $[V^{2+}]$ stays at half the acceptor density. Then $E_f^{2+}$ hardly changes, and $E_F$ rises by $-\Delta\mu_{\mathrm O}/2\simeq0.50$ eV instead.

In an ideally pure, thick crystal whose only charged defects are oxygen vacancies, the new vacancies release electrons, and $E_F$ moves in another way.

Consider first the limit in which electrons balance the vacancy charge and holes are negligible. Neutrality reads $n=2[V^{2+}]$. For a dilute electron gas $n\propto e^{E_F/kT}$, while $[V^{2+}]\propto e^{-E_f^{2+}/kT}$. Equal relative changes on the two sides require

$$\Delta E_F=-\Delta E_f^{2+}=-\left(\Delta\mu_{\mathrm O}+2\Delta E_F\right).$$

Collecting the Fermi-level terms gives $3\Delta E_F=-\Delta\mu_{\mathrm O}$, and then

$$\Delta E_F=-\frac{\Delta\mu_{\mathrm O}}3,\qquad
\Delta E_f^{2+}=\Delta\mu_{\mathrm O}-\frac23\Delta\mu_{\mathrm O}=\frac{\Delta\mu_{\mathrm O}}3.$$

The Fermi level rises by 0.33 eV and the charged formation energy falls by 0.33 eV. The density of charged vacancies then varies as $p^{-1/6}$, instead of $p^{-1/2}$ for neutral ones.

Holes matter for the present numbers. I take a rough gap of 5.8 eV and put $\varepsilon$ a rough 2.0 eV below the conduction band, so $\varepsilon=3.8$ eV above the valence band. Both bands get the free-electron mass, which gives an effective density of states $N_b=1.53\times10^{20}$ cm⁻³. The singly charged state is left out. With $h$ for the hole density, I solved

$$n=h+2[V^{2+}],\qquad n=N_be^{-(5.8\,\text{eV}-E_F)/kT},\qquad h=N_be^{-E_F/kT}$$

numerically for $E_F$, measured from the valence-band edge:

| O₂ pressure (Torr) | $E_F$ (eV) | $E_f^{2+}$ (eV) | $[V^{2+}]$ (cm⁻³) |
|---|---|---|---|
| 760 | 2.91 | 3.62 | $4\times10^4$ |
| $7.6\times10^{-8}$ | 3.19 | 3.19 | $5\times10^6$ |

The charged formation energy falls by 0.43 eV, between the electron-only value of 0.33 eV and the fixed-Fermi-level value of 0.99 eV. The reason can be read from the neutrality equation. At 760 Torr, $h\simeq3\times10^5$ cm⁻³, which exceeds $2[V^{2+}]\simeq7\times10^4$ cm⁻³. Electrons and holes then largely balance each other, and the first vacancies added hardly move $E_F$. At the lower pressure $h\simeq1\times10^4$ cm⁻³, far below $2[V^{2+}]\simeq1\times10^7$ cm⁻³, so the electron-only limit has been reached. The value 0.43 eV depends strongly on the rough inputs: placing $\varepsilon$ 1.7 or 2.3 eV below the conduction band gives 0.33 or 0.81 eV, a gap of 5.5 eV gives 0.71 eV, and $E_{\rm rem}=7.0$ eV gives 0.75 eV, while $[V^{2+}]$ at 760 Torr moves by up to three orders of magnitude.

The table describes an ideally pure, thick crystal and leaves out oxygen interstitials. A lattice oxygen that moves to an interstitial site as O²⁻ leaves a 2+ vacancy behind, and neither the gas nor the free carriers take part. At a given temperature the product of the two dilute defect densities is therefore independent of pressure. If such interstitials balance the vacancy charge, both densities stay fixed, $E_f^{2+}$ hardly changes, and $E_F$ rises by about 0.50 eV, as in the acceptor case. The 0.43 eV thus holds only if interstitials are too rare to matter. With as many interstitial sites as oxygen sites, that requires a formation energy of the charged vacancy–interstitial pair above about 7.5 eV. At 6.5 eV the shift is only 0.10 eV, and at 5.8 eV or below it is practically zero.

The carrier densities in the table are so low that a net impurity density of only $10^{10}$ cm⁻³ would outweigh them and lead to one of the doped cases above. Nor can a film a few nanometres thick be assumed neutral at each point: with a rough relative permittivity of 20, the screening length at these carrier densities is millimetres to a centimetre. Electrodes and interfaces then strongly influence $E_F$.

In the ideally pure crystal of the table, charged vacancies greatly outnumber neutral ones at both pressures; with donors balanced by free electrons they need not. That does not alter the result you were asked for: the formation energy of the neutral vacancy contains no $E_F$ and still falls by 0.99 eV.

**Where the ideal-gas result stops working**

Two pressure corrections are very small here, and a modest error in temperature matters more:

- **Interactions between molecules.** The leading correction to $\mu_{\mathrm O}$ is $Bp/2$, where $B$ is the second virial coefficient. Integrating a Lennard-Jones potential numerically, with rough well depth 0.010 eV and diameter 0.35 nm, gives about $1\times10^{-5}$ eV at 760 Torr.
- **Pressure acting on the solid.** If a vacancy changes the crystal volume by a rough 0.01 nm³, the work $p\,\Delta V$ at 760 Torr is about $6\times10^{-6}$ eV.
- **Temperature error.** Raising the low-pressure anneal by 10 K lowers $\mu_{\mathrm O}$ by a further 0.023 eV, about 2% of the 0.99 eV shift. This matters more than either correction above.

Dissociation of O₂ becomes more important as the pressure falls. In equilibrium an atom in the gas has the same chemical potential $\mu_{\mathrm O}$ as half a molecule. With a rough bond energy $D=5.1$ eV and nine electronic states for the atom, the ideal-gas formula gives

$$\mu_{\mathrm O}=\frac D2+kT\ln\frac{p_{\text{atom}}\lambda_{\text{atom}}^3}{9kT}.$$

Solving for $p_{\text{atom}}$ at the lower pressure gives about $2\times10^{-5}$ of the O₂ pressure. Dissociation therefore barely affects a pressure reading here. At much lower pressures one must distinguish the O₂ partial pressure from the total oxygen pressure.

The oxide itself sets another limit. Reducing HfO₂ to Hf and O₂ costs roughly 12 eV per formula unit, before the chemical potential of the gas is included. Neglecting the thermal terms of the solids, HfO₂ is stable against this reaction while

$$12\ \text{eV}+2\mu_{\mathrm O}>0,\qquad\text{so}\qquad \mu_{\mathrm O}>-6\ \text{eV}.$$

The value $-2.09$ eV is well inside this range. The logarithm would let $E_f$ fall without limit as $p\to0$, but the formula ceases to describe vacancies in stable hafnia once the oxide decomposes.

**How this compares with a memory capacitor**

Suppose a ferroelectric hafnia film is crystallized by a short anneal between metal electrodes. The shift scales with the anneal temperature: at 800 K the same pressure ratio would give $0.8\times0.992=0.79$ eV. Equilibrium with the gas may fail in such a stack: an electrode can block oxygen exchange, or take oxygen from the film itself. If the electrode alone fixes $\mu_{\mathrm O}$, changing the gas pressure shifts $E_f$ by zero, not 0.99 eV. Vacancies left from growth or introduced by dopants can also far exceed the equilibrium densities found above. The 0.99 eV is thus the change in a thermodynamic driving force under gas equilibrium, and it is not a prediction of the vacancy content of a finished device.

Numerical values quoted here were computed with a short program.
